\section{Electron temperature under acoustic-phonon energy balance: limits and scaling}

\subsection{Premises and dimensionless groups}

Photoexcited electrons of density $n$ move in a uniform field of magnitude $F$. The model has one spherical parabolic valley of mass $m$, non-degenerate occupancy, and longitudinal acoustic phonons with $\omega=sq$ held at the lattice temperature $T$. The isotropic part of the electron distribution is a Maxwellian at $T_e$. The field adds an anisotropic part of first order. Deformation-potential scattering is the sole source of momentum and energy loss, and illumination fixes $n$ without entering the energy balance. The elementary charge is $e>0$, $\mu$ and the drift velocity $v_d=\mu F$ are magnitudes, and angle brackets denote Maxwellian averages at $T_e$.

For deformation potential $\Xi$, mass density $\rho$ and crystal volume $V$, the squared matrix element is $\Xi^2\hbar q/(2\rho sV)$ times $N_q+1$ for emission or $N_q$ for absorption. With $y=\hbar sq/kT\ll1$ both factors become $1/y$. The scattering is then isotropic and quasi-elastic, with rate $v/l$ and
\begin{equation}
l=\frac{\pi\hbar^4\rho s^2}{m^2\Xi^2kT}.
\label{eq:l}
\end{equation}
The phonon momentum $\hbar q$ is fixed by the electron momenta, so $\hbar$, $\Xi$ and $\rho$ enter through $l$ alone. The five quantities $eF$, $m$, $s$, $kT$ and $l$ contain three independent dimensions and form two groups, chosen as
\begin{equation}
u=\frac{\mu_0F}{s},\qquad \varepsilon=\frac{ms^2}{kT},
\end{equation}
where $\mu_0$ is the mobility at $T_e=T$. Hence $x\equiv T_e/T$ is a function of $u$ and $\varepsilon$. The closed result below is its limit $\varepsilon\to0$ at fixed $u$.

\subsection{The balance for small $\varepsilon$}

The relaxation time $l/v$ in the first-order Boltzmann equation gives
\begin{equation}
\mu=\frac{e\,l\langle v\rangle}{3kT_e}=\frac{4el}{3\sqrt{2\pi mkT_e}}=\mu_0x^{-1/2}.
\label{eq:mu}
\end{equation}

For the energy loss, pair each emission with its inverse absorption. A Maxwellian gives the upper state the weight $\exp(-\hbar\omega/kT_e)$ relative to the lower one. Energy conservation fixes the velocity component of the lower state along $\mathbf q$ at $s-\hbar q/2m$. Averaging over this component and summing over modes gives the loss per electron,
\begin{equation}
P=\frac{\Xi^2}{2\pi\rho}\sqrt{\frac{m}{2\pi kT_e}}\;e^{-\varepsilon/2x}\int_0^\infty q^3\exp\!\left(-\frac{\hbar^2q^2}{8mkT_e}\right)\frac{\sinh[(1-1/x)y/2]}{\sinh(y/2)}\,dq .
\label{eq:P}
\end{equation}
For $\varepsilon\to0$ at fixed $x$ the ratio of hyperbolic sines tends to $1-1/x$. Equations~\eqref{eq:l} and \eqref{eq:mu} then turn the Gaussian integral into
\begin{equation}
P=\frac{32}{3\pi}\,\frac{es^2}{\mu_0}\,x^{1/2}(x-1).
\label{eq:P0}
\end{equation}
In the steady state $P=e\mu F^2$, so $x(x-1)=\kappa u^2$ with $\kappa=3\pi/32$. The root with $x\ge1$ is
\begin{equation}
\frac{T_e}{T}=\frac12\left[1+\sqrt{1+\frac{3\pi}{8}\left(\frac{\mu_0F}{s}\right)^2}\,\right].
\label{eq:main}
\end{equation}
It is convenient to scale the field by
\begin{equation}
F_c=\frac{s}{\sqrt\kappa\,\mu_0},\qquad w=\frac{F}{F_c}=\sqrt\kappa\,u,\qquad x(x-1)=w^2 .
\end{equation}

The drift energy relative to the thermal energy is
\begin{equation}
\frac{mv_d^2/2}{3kT_e/2}=\frac{\varepsilon}{3\kappa}\,\frac{x-1}{x}<\frac{\varepsilon}{3\kappa}.
\label{eq:drift}
\end{equation}
This ratio vanishes with $\varepsilon$ at every field, as the first-order treatment of the anisotropic part requires.

\subsection{Weak and strong fields}

For $w\ll1$, expansion of the root gives
\begin{equation}
x=1+w^2-w^4+\dots,\qquad v_d=\mu_0F\left(1-\tfrac12w^2+\dots\right).
\label{eq:weak}
\end{equation}
To this order a fractional mobility drop $\delta$ occurs at $F=\sqrt{2\delta}\,F_c$.

For $w\gg1$,
\begin{equation}
x=w+\frac12+\frac1{8w}+\dots,\qquad
v_d=\kappa^{-1/4}\sqrt{s\mu_0F}\left(1-\frac1{4w}+\dots\right).
\label{eq:strong}
\end{equation}
The electron temperature thus grows as $F$ and the drift velocity as $F^{1/2}$. The leading forms of both quantities in the two regimes meet at $w=1$, where $x=(1+\sqrt5)/2$. The local exponent follows by differentiating $x(x-1)=w^2$:
\begin{equation}
\frac{d\ln v_d}{d\ln F}=\frac{x}{2x-1}.
\label{eq:exponent}
\end{equation}
It falls from 1 to $1/2$ and passes $3/4$ at $x=3/2$, or $w=\sqrt3/2$.

\subsection{Corrections in $\varepsilon$ and a second crossover}

Expanding Eq.~\eqref{eq:P} at fixed $x$ multiplies Eq.~\eqref{eq:P0} by
\begin{equation}
1-\varepsilon\left(\frac43-\frac1{6x}\right)+O(\varepsilon^2).
\label{eq:losscorr}
\end{equation}
The first-order reduction of the loss is therefore less than $4\varepsilon/3$ at any $x$.

The mobility is more sensitive. For $x\gg1$ and $\varepsilon/x\ll1$ the relative energy change in a collision is of order $\sqrt{\varepsilon/x}$, so scattering stays quasi-elastic. The sum $2N_q+1=\coth(y/2)$, however, departs from $2/y$ once $\varepsilon x$ is no longer small. For scattering angle $\theta$, $y^2=2(mvs/kT)^2(1-\cos\theta)$. Weighting with $1-\cos\theta$ gives the momentum relaxation rate
\begin{equation}
\frac1\tau=\frac vl\left[1+\frac29\left(\frac{mvs}{kT}\right)^2+\dots\right].
\end{equation}
Since $\langle v^3\rangle/\langle v\rangle=4kT_e/m$,
\begin{equation}
\mu=\mu_0x^{-1/2}\left(1-\frac89\,\varepsilon x+\dots\right).
\label{eq:mucorr}
\end{equation}
The energy shifts contribute terms of order $\varepsilon$, smaller than $\varepsilon x$ by a factor of order $1/x$. Inserting Eq.~\eqref{eq:mucorr} into the balance and keeping first orders in $1/w$ and $\varepsilon w$ gives
\begin{equation}
v_d=\kappa^{-1/4}\sqrt{s\mu_0F}\left(1-\frac1{4w}-\frac23\,\varepsilon w\right).
\label{eq:window}
\end{equation}
The correction is smallest at
\begin{equation}
w_*=\sqrt{\frac{3}{8\varepsilon}},
\end{equation}
where it equals $2\sqrt{\varepsilon/6}$. To the same order the local exponent is $1/2$ at this field.

For $\varepsilon x\gg1$ with $\varepsilon/x\ll1$, spontaneous emission dominates and $\coth(y/2)\to1$. Then $\tau=5lkT/(4msv^2)$ and
\begin{equation}
\mu=\mu_0\,\frac{g}{\sqrt\varepsilon\,x},\qquad g=\frac{5\sqrt{2\pi}}{16}.
\label{eq:spont}
\end{equation}
The ratio of hyperbolic sines in Eq.~\eqref{eq:P} tends to 1 over the range of $q$ that carries the integral, so $P$ keeps the large-$x$ form of Eq.~\eqref{eq:P0}. The balance becomes
\begin{equation}
x=\left(\frac{g\,w^2}{\sqrt\varepsilon}\right)^{2/5},
\label{eq:xs}
\end{equation}
so that $T_e\propto F^{4/5}$ and $v_d\propto F^{1/5}$. This form of $x$ meets $x=w$ at
\begin{equation}
w_q=\frac{g^2}{\varepsilon}.
\label{eq:wq}
\end{equation}

At fixed $m$, $s$, $\rho$ and $\Xi$, Eqs.~\eqref{eq:l} and \eqref{eq:mu} give $\mu_0\propto T^{-3/2}$. The scalings are then as follows.

\begin{center}
\begin{tabular}{lccc}
\hline
Regime & $T_e$ & $v_d$ & premise \\
\hline
linear & $T$ & $FT^{-3/2}$ & $w\ll1$, $\varepsilon\ll1$ \\
hot, equipartition & $FT^{-1/2}$ & $F^{1/2}T^{-3/4}$ & $1\ll w\ll1/\varepsilon$ \\
hot, spontaneous & $F^{4/5}T^0$ & $F^{1/5}T^0$ & $x\gg1/\varepsilon$, $x\gg\varepsilon$, $x\gg1$ \\
\hline
\end{tabular}
\end{center}

The lower crossover field scales as $F_c\propto T^{3/2}$ and the upper one as $w_qF_c\propto T^{5/2}$. Their ratio $w_q$ is proportional to $T$, so the interval between them closes on cooling. The extrapolated crossovers coincide at $T_w=ms^2/(g^2k)$.

\subsection{Carrier density and quasi-Fermi level}

The occupancy is described by the effective density of states at the electron temperature,
\begin{equation}
N_c(T_e)=2\left(\frac{mkT_e}{2\pi\hbar^2}\right)^{3/2}=N_c(T)\,x^{3/2}.
\end{equation}
Let $\nu=n/N_c(T_e)$. Inverting the first two terms of the Fermi integral for small $\nu$ gives
\begin{equation}
E_c-E_{Fn}=kT_e\left(\ln\frac1\nu-\frac{\nu}{\sqrt8}+\dots\right).
\label{eq:qfl}
\end{equation}
At fixed $n$, $\nu\propto x^{-3/2}$, so heating moves the gas away from degeneracy. In the hot equipartition regime $\nu\propto F^{-3/2}$. In weak fields the non-degenerate quasi-Fermi depth $D=E_c-E_{Fn}$ grows from its zero-field value $D_0$ as
\begin{equation}
D=D_0+w^2\left(D_0+\tfrac32kT\right)+\dots .
\label{eq:Dweak}
\end{equation}

\subsection{Numbers for a diamond model}

The compiled elastic constants of diamond (Ioffe Institute) are $C_{11}=$ 1079 GPa, $C_{12}=$ 124 GPa and $C_{44}=$ 578 GPa. The scalar sound velocity of the model is defined through the direction average of the longitudinal modulus,
\begin{equation}
s=\sqrt{\frac{c_l}{\rho}},\qquad c_l=\frac{3C_{11}+2C_{12}+4C_{44}}5 .
\end{equation}
With an assumed density of 3500 kg/m$^3$ this gives $s=$ 18.2 km/s. The remaining assumed parameters are $m=$ 0.5 electron masses and $\mu_0=$ 2000 cm$^2$/(V\,s) at $T=$ 300 K. The illumination maintains $n=$ 10¹⁴ cm$^{-3}$.

The small parameter is $\varepsilon=$ 0.0364. The first-order reduction of the loss is below 0.0486, and the drift-energy ratio of Eq.~\eqref{eq:drift} is below 0.0412. The crossover to hot electrons lies at $F_c=$ 1680 V/cm. By Eq.~\eqref{eq:weak} a mobility drop of $\delta=$ 0.01 is reached at 237 V/cm.

The compiled TO frequency of 1332 cm$^{-1}$ (arXiv:cond-mat/0412643) corresponds to a phonon energy $\hbar\omega_0=$ 165 meV. Energy conservation forbids emission of such a phonon by an electron with less kinetic energy. The Maxwellian fraction above this threshold is
\begin{equation}
f_0=\frac2{\sqrt\pi}\,\Gamma\!\left(\frac32,\frac{\hbar\omega_0}{kT_e}\right),
\end{equation}
with $\Gamma$ the upper incomplete gamma function. Equation~\eqref{eq:main} and the leading term of Eq.~\eqref{eq:qfl} give the following values.

\begin{center}
\begin{tabular}{cccccc}
\hline
$F$ (V/cm) & $w$ & $T_e$ (K) & $v_d$ (km/s) & $E_c-E_{Fn}$ (meV) & $f_0$ \\
\hline
100 & 0.0596 & 301 & 2.00 & 296 & 0.00526 \\
500 & 0.298 & 325 & 9.61 & 322 & 0.00808 \\
2000 & 1.19 & 538 & 29.9 & 569 & 0.0680 \\
5000 & 2.98 & 1060 & 53.3 & 1210 & 0.305 \\
\hline
\end{tabular}
\end{center}

In the last row more than a quarter of the electrons lie above the threshold, so the entry rests on the premise that optical emission is absent. The mean energy $3kT_e/2$ reaches $\hbar\omega_0$ at $x_o=2\hbar\omega_0/(3kT)$, which corresponds to
\begin{equation}
F_o=F_c\sqrt{x_o(x_o-1)},
\end{equation}
or 6250 V/cm.

The acoustic model comes closest to the half-power law at $w_*F_c=$ 5380 V/cm, where the first-order correction is 0.156. Its crossover to spontaneous emission lies at $w_qF_c=$ 28.2 kV/cm, above $F_o$. For these parameters the mean electron energy therefore passes the optical threshold before the $F^{1/5}$ regime begins. The two acoustic crossovers would coincide at $T_w=$ 17.8 K.